# Low-Pass Filter Model of Ion Energy Width in Radio-Frequency Sheaths: verification in Python

```python
"""Ion energy width in a radio-frequency sheath: first-order filter model.

Result under test: if tau*dVd/dt = V - Vd and V = V0 + V1*sin(omega*t),
the ion energy e*Vd has full width 2*e*V1/sqrt(1+(omega*tau)^2).
V0, V1: mean and amplitude of sheath voltage; tau: filter time constant.
T: ion transit time of a static Child sheath of thickness s; tau = T/3
matches the high-frequency response of ions in a uniform added rf field.
Also computed: orbits with finite modulation and a moving electron edge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

charge, eps0 = const.e, const.epsilon_0
mass_u = 39.95
mass = mass_u * const.atomic_mass
V0, V1 = 200.0, 100.0              # volts
Te = 3.0                         # electron temperature, eV
edge_density = 6.0e16            # m^-3
pressure_mtorr, gas_temperature = 5.0, 300.0
cross_section = 1.0e-18          # m^2, rough collision cross-section for slow ions
frequencies = np.array([2.0, 13.56, 60.0])   # MHz


def rk4(derivative, grid, state):
    """Fourth-order Runge-Kutta over a prescribed grid."""
    for x, x_next in zip(grid[:-1], grid[1:]):
        h = x_next - x
        k1 = derivative(x, state)
        k2 = derivative(x + h / 2, state + h * k1 / 2)
        k3 = derivative(x + h / 2, state + h * k2 / 2)
        k4 = derivative(x + h, state + h * k3)
        state = state + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return state


def filter_ratio(omega_tau):
    return 1 / np.sqrt(1 + omega_tau**2)


def transit_response(theta):
    """Small-signal energy response; theta = omega*T."""
    p = 1j * theta
    return 3 * (1 / p - 2 / p**2 + 2 * (1 - np.exp(-p)) / p**3)


# Filter equation integrated in time, compared with the closed solution.
filter_error = 0.0
for a in (0.3, 2.0, 8.0):
    period = 2 * np.pi / a
    z_late = 25 + period * np.arange(4000) / 4000
    z_early = np.linspace(0, 5, 60)
    sol = solve_ivp(lambda z, y: np.sin(a * z) - y, (0, 25 + period), [0.0],
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    dense_output=True, max_step=period / 20)
    late = sol.sol(z_late)[0]
    measured = np.ptp(late) / 2
    filter_error = max(filter_error, abs(measured / filter_ratio(a) - 1))
    closed = (np.sin(a * z_early - np.arctan(a)) * filter_ratio(a)
              + a / (1 + a**2) * np.exp(-z_early))
    assert np.max(np.abs(sol.sol(z_early)[0] - closed)) < 1e-6
    outer_fraction = np.mean(np.abs(late) > 0.9 * measured)
    assert abs(outer_fraction - (1 - 2 * np.arcsin(0.9) / np.pi)) < 2e-3
    assert abs(np.std(late) / (2 * measured / np.sqrt(8)) - 1) < 1e-4
assert filter_error < 1e-5

# Static sheath scales.
bohm_speed = np.sqrt(charge * Te / mass)
final_speed = np.sqrt(2 * charge * V0 / mass)
current = charge * edge_density * bohm_speed
omega_pi = np.sqrt(charge**2 * edge_density / (eps0 * mass))
transit = np.sqrt(2) * (2 * V0 / Te)**0.25 / omega_pi
thickness = final_speed * transit / 3
tau = transit / 3


def poisson_sheath(entry_speed):
    """Integrate Poisson's equation and transit time to potential V0."""
    def rhs(x, y):
        speed = np.sqrt(entry_speed**2 + 2 * charge * y[0] / mass)
        return [y[1], current / (eps0 * speed), 1e9 / speed]

    def wall(x, y):
        return y[0] - V0
    wall.terminal = True
    sol = solve_ivp(rhs, (0, 5 * thickness), [0.0, 0.0, 0.0], events=wall,
                    rtol=1e-9, atol=1e-9, dense_output=True,
                    max_step=thickness / 200)
    assert len(sol.t_events[0]) == 1
    return sol, sol.t_events[0][0], sol.y_events[0][0][2] * 1e-9


_, cold_thickness, cold_transit = poisson_sheath(0.01 * bohm_speed)
# The small nonzero entry speed shifts both values by less than 0.2 percent.
assert abs(cold_thickness / thickness - 1) < 5e-3
assert abs(cold_transit / transit - 1) < 5e-3

# Small-signal response from actual orbits in static plus uniform rf field.
# Scaled position is w^3; scaled energy and time use V0 and T.
entry_phases = 2 * np.pi * np.arange(64) / 64
strength = 1e-4
response_error = 0.0
for theta in (1.0, 8.0, 60.0):
    def orbit(w, state):
        time, energy = state
        force = 4 * w / 3 + strength * np.sin(theta * time + entry_phases)
        return np.array([w**2 / np.sqrt(energy), 3 * w**2 * force])
    w0 = 0.02
    start = np.array([np.full(64, w0), np.full(64, w0**4)])
    energy = rk4(orbit, np.linspace(w0, 1, 2501), start)[1]
    amplitude = 2 * abs(np.mean(energy * np.exp(-1j * entry_phases))) / strength
    error = abs(amplitude / abs(transit_response(theta)) - 1)
    response_error = max(response_error, error)
    if theta == 60.0:
        high_frequency_product = amplitude * theta
        assert abs(high_frequency_product / 3 - 1) < 0.01
assert response_error < 5e-3
low_coefficient = (1 - abs(transit_response(0.2))**2) / 0.2**2
assert abs(low_coefficient / (3 / 80) - 1) < 0.01

theta_grid = np.linspace(0.05, 300, 60000)
model_ratio = filter_ratio(theta_grid / 3) / np.abs(transit_response(theta_grid))
worst = np.argmax(np.abs(model_ratio - 1))

# Finite modulation: frozen ion density and a moving sharp electron edge.
sheath, warm_thickness, warm_transit = poisson_sheath(bohm_speed)
density_slope = charge * edge_density / eps0
edge_positions = np.linspace(-0.4 * thickness, 0.95 * warm_thickness, 6000)
inside = sheath.sol(np.maximum(edge_positions, 0))
edge_potential = np.where(edge_positions < 0,
                          density_slope * edge_positions**2 / 2, inside[0])
edge_field = np.where(edge_positions < 0,
                      density_slope * edge_positions, inside[1])
edge_voltage = (V0 - edge_potential
                - edge_field * (warm_thickness - edge_positions))
assert np.all(np.diff(edge_voltage) < 0)
assert edge_voltage[0] > V0 + V1 and edge_voltage[-1] < V0 - V1
voltage_table, field_table = edge_voltage[::-1], edge_field[::-1]
edge_out = np.interp(V0 + V1, voltage_table, edge_positions[::-1])
edge_in = np.interp(V0 - V1, voltage_table, edge_positions[::-1])


def moving_edge_energies(freq_mhz, steps=3000, count=480):
    omega = 2 * np.pi * freq_mhz * 1e6
    start_times = np.arange(count) / count / (freq_mhz * 1e6)

    def derivative(x, state):
        time, energy = state
        voltage = V0 + V1 * np.sin(omega * time)
        field_here = np.interp(x, edge_positions, edge_field) \
            if x < edge_positions[-1] else sheath.sol(x)[1]
        field = np.maximum(0, field_here
                           - np.interp(voltage, voltage_table, field_table))
        return np.array([1 / np.sqrt(2 * charge * energy / mass), field])
    start = np.array([start_times, np.full(count, Te / 2)])
    grid = np.linspace(edge_out, warm_thickness, steps + 1)
    return rk4(derivative, grid, start)[1]


slow_width = np.ptp(moving_edge_energies(0.02))
assert abs(slow_width / (2 * V1) - 1) < 0.02
moving = [moving_edge_energies(f) for f in frequencies]
moving_widths = np.array([np.ptp(e) for e in moving])
coarse_widths = np.array([np.ptp(moving_edge_energies(f, 1500, 240))
                          for f in frequencies])
numerical_shift = np.max(np.abs(moving_widths - coarse_widths))
assert numerical_shift < 1.0
assert moving_widths[0] > moving_widths[1] > moving_widths[2]

gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_temperature)
free_path = 1 / (gas_density * cross_section)
collision_chance = 1 - np.exp(-thickness / free_path)

print(f"Ion mass: {mass_u:.2f} u")
print(f"Mean sheath voltage V0: {V0:.0f} V")
print(f"Voltage amplitude V1: {V1:.0f} V")
print(f"Unfiltered energy width: {2*V1:.0f} eV")
print(f"Electron temperature: {Te:.1f} eV")
print(f"Sheath-edge density: {edge_density*1e-6:.1e} cm^-3")
print(f"Bohm speed: {bohm_speed/1e3:.3f} km/s")
print(f"Final ion speed: {final_speed/1e3:.2f} km/s")
print(f"Ion plasma angular frequency: {omega_pi:.3e} rad/s")
print(f"Child sheath thickness s: {thickness*1e3:.3f} mm")
print(f"Poisson check of s: {cold_thickness*1e3:.3f} mm")
print(f"Transit time T: {transit*1e9:.2f} ns")
print(f"Poisson check of T: {cold_transit*1e9:.2f} ns")
print(f"Filter time tau=T/3: {tau*1e9:.2f} ns")
print(f"omega_pi*tau: {omega_pi*tau:.3f} (dimensionless)")
print(f"Low-frequency fitted tau: {np.sqrt(low_coefficient)*transit*1e9:.2f} ns")
for i, f in enumerate(frequencies):
    omega = 2 * np.pi * f * 1e6
    ratio = filter_ratio(omega * tau)
    response = abs(transit_response(omega * transit))
    print(f"{f:g} MHz: omega*tau={omega*tau:.3f}, filter factor={ratio:.4f}")
    print(f"{f:g} MHz: phase lag={np.degrees(np.arctan(omega*tau)):.1f} deg")
    print(f"{f:g} MHz: filter width={2*V1*ratio:.1f} eV")
    print(f"{f:g} MHz: transit-response width={2*V1*response:.1f} eV")
    print(f"{f:g} MHz: moving-edge width={moving_widths[i]:.1f} eV")
mid_ratio = filter_ratio(2 * np.pi * frequencies[1] * 1e6 * tau)
print(f"13.56 MHz filter energies: {V0-V1*mid_ratio:.1f} to "
      f"{V0+V1*mid_ratio:.1f} eV")
print(f"13.56 MHz filter standard deviation: {V1*mid_ratio/np.sqrt(2):.1f} eV")
print(f"13.56 MHz moving-edge energies: {moving[1].min():.1f} to "
      f"{moving[1].max():.1f} eV")
print(f"Fraction in outer tenths of half-width: {outer_fraction:.3f}")
print(f"Largest filter/transit discrepancy: {100*(model_ratio[worst]-1):.1f} %")
print(f"It occurs at omega*tau: {theta_grid[worst]/3:.2f} (dimensionless)")
print(f"Orbit |H|*omega*T at omega*T=60: {high_frequency_product:.3f}")
print(f"Largest orbit/response error: {100*response_error:.3f} %")
print(f"Sheath thickness with Bohm entry: {warm_thickness*1e3:.3f} mm")
print(f"Transit time with Bohm entry: {warm_transit*1e9:.2f} ns")
print(f"Electron-edge travel: {(edge_in-edge_out)*1e3:.3f} mm")
print(f"Moving-edge width at 0.02 MHz: {slow_width:.1f} eV")
print(f"Largest moving-edge numerical shift: {numerical_shift:.3f} eV")
print(f"Bohm entry energy: {Te/2:.1f} eV")
print(f"Gas pressure: {pressure_mtorr:.1f} mTorr; "
      f"temperature: {gas_temperature:.0f} K")
print(f"Rough slow-ion collision cross-section: {cross_section*1e4:.0e} cm^2")
print(f"Collision mean free path: {free_path*1e3:.1f} mm")
print(f"Chance of collision in sheath (slow-ion value, too high for fast ions): {100*collision_chance:.0f} %")
print("PASS")
```

It prints:

```
Ion mass: 39.95 u
Mean sheath voltage V0: 200 V
Voltage amplitude V1: 100 V
Unfiltered energy width: 200 eV
Electron temperature: 3.0 eV
Sheath-edge density: 6.0e+10 cm^-3
Bohm speed: 2.692 km/s
Final ion speed: 31.08 km/s
Ion plasma angular frequency: 5.121e+07 rad/s
Child sheath thickness s: 0.972 mm
Poisson check of s: 0.974 mm
Transit time T: 93.85 ns
Poisson check of T: 93.81 ns
Filter time tau=T/3: 31.28 ns
omega_pi*tau: 1.602 (dimensionless)
Low-frequency fitted tau: 18.17 ns
2 MHz: omega*tau=0.393, filter factor=0.9307
2 MHz: phase lag=21.5 deg
2 MHz: filter width=186.1 eV
2 MHz: transit-response width=194.9 eV
2 MHz: moving-edge width=191.2 eV
13.56 MHz: omega*tau=2.665, filter factor=0.3513
13.56 MHz: phase lag=69.4 deg
13.56 MHz: filter width=70.3 eV
13.56 MHz: transit-response width=74.2 eV
13.56 MHz: moving-edge width=65.0 eV
60 MHz: omega*tau=11.793, filter factor=0.0845
60 MHz: phase lag=85.2 deg
60 MHz: filter width=16.9 eV
60 MHz: transit-response width=16.9 eV
60 MHz: moving-edge width=15.2 eV
13.56 MHz filter energies: 164.9 to 235.1 eV
13.56 MHz filter standard deviation: 24.8 eV
13.56 MHz moving-edge energies: 169.6 to 234.7 eV
Fraction in outer tenths of half-width: 0.287
Largest filter/transit discrepancy: -19.5 %
It occurs at omega*tau: 1.45 (dimensionless)
Orbit |H|*omega*T at omega*T=60: 2.998
Largest orbit/response error: 0.008 %
Sheath thickness with Bohm entry: 1.096 mm
Transit time with Bohm entry: 89.87 ns
Electron-edge travel: 0.211 mm
Moving-edge width at 0.02 MHz: 200.0 eV
Largest moving-edge numerical shift: 0.004 eV
Bohm entry energy: 1.5 eV
Gas pressure: 5.0 mTorr; temperature: 300 K
Rough slow-ion collision cross-section: 1e-14 cm^2
Collision mean free path: 6.2 mm
Chance of collision in sheath (slow-ion value, too high for fast ions): 14 %
PASS
```
